# Classical Debye Phonon Conductivity with a Constant Boundary Scattering Rate: test program

```python
"""
Result under test: for classical Debye phonons with intrinsic rate A*omega^2,
an added constant rate v/L multiplies the heat conductivity by
    F(r) = 1 - r*arctan(1/r),   r = sqrt(Lmin/L),   Lmin = v/(A*omega_D^2).
v: sound speed; omega_D: Debye cutoff (angular frequency); L: effective
boundary length; Lmin: intrinsic mean free path at the cutoff.
Internal units are SI. The example is a rough model of fine-grained PbTe.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

kB, hbar = sc.k, sc.hbar
nm = 1e-9

# Rough typical inputs for lead telluride
lattice_constant = 0.646 * nm
speed = 1800.0
kappa_bulk = 2.0
temperature = 300.0
grain = 100 * nm
speed_long, speed_trans = 3000.0, 1600.0
optical_share = 0.20
sigma_electric = 1.0e5
hot_use = 600.0

cell_density = 4 / lattice_constant**3
k_debye = (6 * np.pi**2 * cell_density) ** (1 / 3)
omega_debye = speed * k_debye
heat_capacity = 3 * cell_density * kB
rate_coeff = kB * omega_debye / (2 * np.pi**2 * speed * kappa_bulk)
l_min = speed / (rate_coeff * omega_debye**2)


def factor(r):
    return 1 - r * np.arctan(1 / r)


def mode_heat(omega, temp):
    """Heat capacity of one harmonic mode with Bose occupation."""
    half = hbar * omega / (2 * kB * temp)
    return kB * (half / np.sinh(half)) ** 2


def kappa(coeff, length, temp, branches=((speed, 3),), nk=400,
          bend=False, power=0):
    """Conductivity by quadrature over wavevector and direction.
    branches: pairs (sound speed, number of branches); bend: sine-shaped
    band; power: boundary rate varies as (omega/omega_debye)**power."""
    node, weight = np.polynomial.legendre.leggauss(nk)
    k = k_debye * (node + 1) / 2
    wk = weight * k_debye / 2
    mu, wmu = np.polynomial.legendre.leggauss(8)
    total = 0.0
    for sound, count in branches:
        if bend:
            phase = np.pi * k / (2 * k_debye)
            omega = sound * 2 * k_debye / np.pi * np.sin(phase)
            group = sound * np.cos(phase)
        else:
            omega = sound * k
            group = sound * np.ones_like(k)
        rate = coeff * omega**2
        rate = rate + group / length * (omega / omega_debye) ** power
        diffusivity = np.sum(wmu * mu**2) / 2 * group**2 / rate
        states = wk * k**2 / (2 * np.pi**2)
        total += count * np.sum(states * mode_heat(omega, temp) * diffusivity)
    return total


def recalibrated_factor(length, temp, **options):
    """Reduction factor after resetting the rate to the same bulk value."""
    bulk = kappa(rate_coeff, np.inf, temp, **options)
    coeff = rate_coeff * bulk / kappa_bulk
    return kappa(coeff, length, temp, **options) / kappa_bulk


# Mode heat capacity against a numerical derivative of the Bose energy
def bose_energy(temp):
    return hbar * omega_debye / np.expm1(hbar * omega_debye / (kB * temp))


slope = (bose_energy(300.1) - bose_energy(299.9)) / 0.2
assert abs(slope / mode_heat(omega_debye, 300.0) - 1) < 1e-6

# Absolute conductivity in the classical limit, with and without boundary
classical = 1e5
assert abs(kappa(rate_coeff, np.inf, classical) / kappa_bulk - 1) < 1e-6
assert abs(heat_capacity * speed * l_min
           / kappa(rate_coeff, np.inf, classical) - 1) < 1e-6
worst = 0.0
for multiple in (0.2, 1.0, 5.0, 50.0, 1000.0):
    direct = kappa(rate_coeff, multiple * l_min, classical)
    derived = kappa_bulk * factor(np.sqrt(1 / multiple))
    worst = max(worst, abs(direct / derived - 1))
assert worst < 1e-6
tiny = 1e-3 * l_min
ballistic = heat_capacity * speed * tiny / 3
assert abs(kappa(rate_coeff, tiny, classical) / ballistic - 1) < 1e-3

# Random flights: the earlier of two independent collisions ends a flight
r_grain = np.sqrt(l_min / grain)
rng = np.random.default_rng(7)
n_freq, n_flight = 200, 20000
flight_factor = 0.0
for x in (np.arange(n_freq) + 0.5) / n_freq:
    intrinsic = rng.exponential(l_min / x**2, n_flight)
    boundary = rng.exponential(grain, n_flight)
    path = np.minimum(intrinsic, boundary)
    z = path * rng.uniform(-1, 1, n_flight)
    diffusion_over_speed = np.mean(z**2) / (2 * np.mean(path))
    flight_factor += 3 * x**2 * diffusion_over_speed / (n_freq * l_min)
assert abs(flight_factor / factor(r_grain) - 1) < 0.01  # sampling noise

# Direct sums over modes, lengths in units of l_min
n_mode = 200000
x_mode = (np.arange(n_mode) + 0.5) / n_mode
capacity_weight = 3 * x_mode**2 / n_mode
free_path = 1 / x_mode**2
mean_path = np.sum(capacity_weight * free_path)
assert abs(mean_path - 3) < 1e-6


def summed_factor(length):
    limited = 1 / (1 / free_path + 1 / length)
    return np.sum(capacity_weight * limited) / mean_path


r_small = 0.05
remainder = summed_factor(1 / r_small**2) - (
    1 - np.pi * r_small / 2 + r_small**2)
assert abs(remainder / (-r_small**4 / 3) - 1) < 0.02
short = 0.02
short_ratio = summed_factor(short) / (short / 3)
assert abs(short_ratio - (1 - 3 * short / 5)) < 3e-4

for threshold in (2.0, 4.0, 30.0):
    chosen = free_path < threshold
    share = np.sum((capacity_weight * free_path)[chosen]) / mean_path
    assert abs(share - (1 - np.sqrt(1 / threshold))) < 1e-4

for length in (0.1, 1.0, 10.0, 100.0, 1000.0):
    assert summed_factor(length) < 1 / (1 + mean_path / length)

length = grain / l_min
loss = capacity_weight * (free_path - 1 / (1 / free_path + 1 / length))
long_share = np.sum(loss[free_path > length]) / np.sum(loss)
assert abs(long_share - (np.pi / 4) / np.arctan(1 / r_grain)) < 1e-4

# Lengths that keep a chosen part of the bulk conductivity
def length_for(part):
    r = brentq(lambda s: factor(s) - part, 1e-4, 50)
    return l_min / r**2


length_half, length_ninety = length_for(0.5), length_for(0.9)
assert abs(summed_factor(length_half / l_min) - 0.5) < 1e-6
assert abs(summed_factor(length_ninety / l_min) - 0.9) < 1e-6

# Effects left out of the model, at the same bulk conductivity unless stated
base = factor(r_grain)
quantum = recalibrated_factor(grain, temperature)
mesh_shift = quantum - recalibrated_factor(grain, temperature, nk=200)
assert abs(mesh_shift) < 1e-8
bent = recalibrated_factor(grain, classical, bend=True)
split = recalibrated_factor(
    grain, classical, branches=((speed_long, 1), (speed_trans, 2)))
optical = optical_share + (1 - optical_share) * factor(
    r_grain * np.sqrt(1 - optical_share))
soft = recalibrated_factor(grain, classical, power=1)
assert abs(soft - (1 - r_grain**2 * np.log(1 + 1 / r_grain**2))) < 1e-6
quantum_bulk = kappa(rate_coeff, np.inf, temperature) / kappa_bulk
l_min_hot = l_min * temperature / hot_use
factor_hot = factor(np.sqrt(l_min_hot / grain))
lorenz = np.pi**2 / 3 * (kB / sc.e) ** 2
kappa_electron = lorenz * sigma_electric * temperature
total_ratio = (kappa_bulk * base + kappa_electron) / (
    kappa_bulk + kappa_electron)

print("INPUTS (rough values for PbTe)")
print(f"lattice constant: {lattice_constant/nm:.3f} nm")
print(f"mean sound speed: {speed:.0f} m/s")
print(f"bulk lattice conductivity: {kappa_bulk:.2f} W/(m K)")
print(f"temperature: {temperature:.0f} K")
print(f"effective grain length L: {grain/nm:.0f} nm")
print("DERIVED")
print(f"primitive cell density: {cell_density*nm**3:.2f} nm^-3")
print(f"Debye wavevector: {k_debye*nm:.3f} nm^-1")
print(f"cutoff phonon energy: {hbar*omega_debye/sc.e*1e3:.2f} meV")
print(f"Debye temperature: {hbar*omega_debye/kB:.1f} K")
print(f"acoustic heat capacity C: {heat_capacity/1e6:.4f} MJ/(m^3 K)")
print(f"rate coefficient A: {rate_coeff*1e15:.3f} fs")
print(f"Lmin: {l_min/nm:.3f} nm")
print(f"capacity-weighted mean path: {mean_path*l_min/nm:.3f} nm")
print(f"k_D*Lmin (particle picture): {k_debye*l_min:.1f}")
print(f"r for the grain: {r_grain:.4f}")
print(f"arctan(1/r): {np.arctan(1/r_grain):.4f} rad")
print(f"reduction factor: {base:.4f}")
print(f"reduced conductivity: {kappa_bulk*base:.3f} W/(m K)")
print(f"wavelength where path = L: {2*np.pi/(r_grain*k_debye)/nm:.2f} nm")
print(f"share of loss from paths > L: {long_share:.4f}")
print("L, r, factor, conductivity, single-path factor")
for size in (3, 10, 30, 100, 300, 1000):
    r = np.sqrt(l_min / (size * nm))
    f = factor(r)
    print(f"{size} nm: {r:.4f}, {f:.4f}, {kappa_bulk*f:.3f} W/(m K), "
          f"{1/(1+3*r*r):.4f}")
print(f"L keeping 50%: {length_half/nm:.2f} nm = {length_half/l_min:.3f} Lmin")
print(f"L keeping 90%: {length_ninety/nm:.1f} nm "
      f"= {length_ninety/l_min:.1f} Lmin")
print("TESTS")
print(f"largest relative gap, quadrature vs formula: {worst:.1e}")
print(f"random-flight factor: {flight_factor:.4f}")
print(f"factor shift, 200 to 400 k-points: {mesh_shift:.1e}")
print("NEGLECTED EFFECTS (factor at L, same bulk conductivity unless stated)")
print(f"Bose heat capacity: {quantum:.4f}")
print(f"bulk change from Bose, fixed A: {100*(quantum_bulk-1):.2f} %")
print(f"sine-shaped bands: {bent:.4f}")
print(f"speeds {speed_long:.0f} and {speed_trans:.0f} m/s: {split:.4f}")
print(f"optical share {optical_share:.2f}, not reduced: {optical:.4f}")
print(f"boundary rate proportional to frequency: {soft:.4f}")
print(f"at {hot_use:.0f} K with A ~ T, lower bulk value: Lmin {l_min_hot/nm:.3f} nm, "
      f"factor {factor_hot:.4f}")
print(f"electrical conductivity assumed: {sigma_electric/100:.0f} S/cm")
print(f"electronic heat conductivity (degenerate limit): {kappa_electron:.3f} W/(m K)")
print(f"total conductivity ratio with electrons: {total_ratio:.4f}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough values for PbTe)
lattice constant: 0.646 nm
mean sound speed: 1800 m/s
bulk lattice conductivity: 2.00 W/(m K)
temperature: 300 K
effective grain length L: 100 nm
DERIVED
primitive cell density: 14.84 nm^-3
Debye wavevector: 9.578 nm^-1
cutoff phonon energy: 11.35 meV
Debye temperature: 131.7 K
acoustic heat capacity C: 0.6146 MJ/(m^3 K)
rate coefficient A: 3.350 fs
Lmin: 1.808 nm
capacity-weighted mean path: 5.424 nm
k_D*Lmin (particle picture): 17.3
r for the grain: 0.1345
arctan(1/r): 1.4371 rad
reduction factor: 0.8068
reduced conductivity: 1.614 W/(m K)
wavelength where path = L: 4.88 nm
share of loss from paths > L: 0.5465
L, r, factor, conductivity, single-path factor
3 nm: 0.7763, 0.2930, 0.586 W/(m K), 0.3561
10 nm: 0.4252, 0.5030, 1.006 W/(m K), 0.6483
30 nm: 0.2455, 0.6735, 1.347 W/(m K), 0.8469
100 nm: 0.1345, 0.8068, 1.614 W/(m K), 0.9486
300 nm: 0.0776, 0.8841, 1.768 W/(m K), 0.9822
1000 nm: 0.0425, 0.9350, 1.870 W/(m K), 0.9946
L keeping 50%: 9.82 nm = 5.434 Lmin
L keeping 90%: 409.2 nm = 226.3 Lmin
TESTS
largest relative gap, quadrature vs formula: 8.5e-08
random-flight factor: 0.8070
factor shift, 200 to 400 k-points: 6.7e-15
NEGLECTED EFFECTS (factor at L, same bulk conductivity unless stated)
Bose heat capacity: 0.8055
bulk change from Bose, fixed A: -0.53 %
sine-shaped bands: 0.6262
speeds 3000 and 1600 m/s: 0.8132
optical share 0.20, not reduced: 0.8604
boundary rate proportional to frequency: 0.9271
at 600 K with A ~ T, lower bulk value: Lmin 0.904 nm, factor 0.8597
electrical conductivity assumed: 1000 S/cm
electronic heat conductivity (degenerate limit): 0.733 W/(m K)
total conductivity ratio with electrons: 0.8586
all assertions hold
```
